# Conductivity Mass and Density-of-States Mass of Equivalent Ellipsoidal Valleys, part 2

Conduction electrons in silicon carbide occupy \(N\) equivalent ellipsoidal valleys. One mass describes their current and another counts their states; how do the two compare? With \(\mathbf k\) and the energy \(E\) measured from a valley's minimum, and \(M\) its mass tensor with principal masses \(m_1,m_2,m_3\),

\[
E(\mathbf k)=\frac{\hbar^2}{2}\,\mathbf k^{T}M^{-1}\mathbf k .
\tag{1}
\]

The density of states of one valley is

\[
g(E)=\frac{dG}{dE}=C\sqrt E,\qquad
C=\frac{\sqrt{m_1m_2m_3}}{2\pi^2}
\left(\frac{2}{\hbar^2}\right)^{3/2},
\tag{6}
\]

where \(G(E)\) is the number of states below \(E\) per unit volume. The single-valley density-of-states mass is

\[
m_d=(m_1m_2m_3)^{1/3}.
\tag{7}
\]

The all-valley mass is \(N^{2/3}m_d\).

In a weak, steady field \(\mathbf F\), electrons of charge \(-e\) have occupation \(f\), with scattering time \(\tau(E)\) and chemical potential \(\zeta\) measured from the valley bottom:

\[
-\frac{e}{\hbar}\mathbf F\cdot\nabla_{\mathbf k}f
=-\frac{f-f_0}{\tau(E)},
\qquad
f_0=\frac{1}{e^{(E-\zeta)/k_BT}+1}.
\tag{8}
\]

The mean scattering time is

\[
\langle\tau\rangle=
\frac{\displaystyle\int_0^\infty E^{3/2}\tau(E)
(-\partial f_0/\partial E)\,dE}
{\displaystyle\int_0^\infty E^{3/2}
(-\partial f_0/\partial E)\,dE}.
\tag{15}
\]

Valley currents add, so inverse mass tensors are averaged, weighted by population. For equally populated valleys, a common scalar \(\tau(E)\) and isotropic total response, the conductivity \(\sigma\) at total density \(n\) defines the conductivity mass \(m_c\):

\[
\sigma=\frac{ne^2\langle\tau\rangle}{m_c}I,\qquad
\frac1{m_c}=\frac13
\left(\frac1{m_1}+\frac1{m_2}+\frac1{m_3}\right),
\tag{20}
\]

with \(I\) the unit matrix. The mobility is

\[
\mu=\frac{e\langle\tau\rangle}{m_c}.
\tag{21}
\]

Under these conditions the masses obey the bound

\[
m_c\le m_d ,
\tag{25}
\]

with equality only for \(m_1=m_2=m_3\). Numerical checks used random mass tensors and a triaxial test valley.

In 3C-SiC, \(N=3\) and the valleys' long axes lie along \(x,y,z\), with mass \(m_l\) along the long axis and \(m_t\) across it. The free-electron mass is \(m_0\).

**Size of the difference.** For weak anisotropy write \(m_i=m_de^{u_i}\). The definition of \(m_d\) requires \(\sum_iu_i=0\), so the linear terms cancel:

\[
\frac{m_d}{m_c}=\frac13\sum_{i=1}^{3}e^{-u_i}
=1+\frac16\sum_{i=1}^{3}u_i^2+O(u^3).
\tag{26}
\]

The masses thus differ at second order in the logarithmic anisotropy. For a spheroid with \(K=m_l/m_t\),

\[
m_c=\frac{3}{1/(Km_t)+2/m_t}
=\frac{3Km_t}{2K+1},\qquad
m_d=K^{1/3}m_t,\qquad
\frac{m_c}{m_d}=\frac{3K^{2/3}}{2K+1}.
\tag{27}
\]

For a very long ellipsoid, \(K\to\infty\), \(m_c\) approaches \(3m_t/2\): the long axis contributes almost no current, and the two light axes share the average with it. Meanwhile \(m_d\) grows as \(K^{1/3}\). For a flat ellipsoid, \(K\to0\), the ratio falls as \(3K^{2/3}\). It has no positive lower bound.

**When the response is not isotropic.** Consider three valleys related by turns of \(120^\circ\) about \(z\), each with principal axis 3 along \(z\). For a valley turned by \(\theta\), the in-plane inverse masses are

\[
\begin{aligned}
(M^{-1})_{xx}&=\frac{\cos^2\theta}{m_1}+\frac{\sin^2\theta}{m_2},\\
(M^{-1})_{yy}&=\frac{\sin^2\theta}{m_1}+\frac{\cos^2\theta}{m_2},\\
(M^{-1})_{xy}&=\left(\frac1{m_1}-\frac1{m_2}\right)\sin\theta\cos\theta .
\end{aligned}
\tag{28}
\]

At \(\theta=0,120^\circ,240^\circ\), the squared cosines add to \(3/2\), the squared sines add to \(3/2\), and the products add to zero. The valley average is isotropic in the plane, with

\[
m_\perp=\frac{2}{1/m_1+1/m_2},\qquad m_\parallel=m_3 .
\tag{29}
\]

The mass \(m_3\) enters \(m_d\) but not \(m_\perp\). Making \(m_3\) small lowers \(m_d\) without changing \(m_\perp\), so the bound cannot hold for \(m_\perp\) in general.

Hexagonal 4H-SiC provides such a case. With rough masses \(0.58\) and \(0.31\,m_0\) in the plane and \(0.33\,m_0\) along the hexagonal axis, Eq. (29) gives \(m_\perp=0.404\,m_0\), while \(m_d=0.390\,m_0\). The in-plane mass is the larger, by less than 4%. This ordering requires \(m_3<m_\perp^3/(m_1m_2)=0.367\,m_0\), so changes of about 10% in these rough masses can reverse it. The harmonic mean of all three masses, \(0.376\,m_0\), still obeys the bound, but it is not the mass for current in either of these directions. A direct \(\mathbf k\)-space sum over the three valleys confirmed Eq. (29) and this ordering.

**Electrons in 3C-SiC.** Take \(N=3\), rough masses \(m_l=0.68\,m_0\) and \(m_t=0.25\,m_0\), \(T=300\) K, \(n=10^{17}\ \mathrm{cm^{-3}}\), and a chosen energy-independent scattering time of 0.10 ps. Equation (20) gives

\[
\frac{m_0}{m_c}=\frac{1.4706+2(4.0000)}{3}=3.1569,
\qquad m_c=0.317\,m_0 .
\tag{30}
\]

Equation (7) gives

\[
m_d=(0.68\times0.25^2)^{1/3}m_0
=(0.0425)^{1/3}m_0=0.349\,m_0 .
\tag{31}
\]

Their ratio is 0.908, in agreement with Eq. (27) at \(K=2.72\). The all-valley mass is \(0.726\,m_0\). The mobility and conductivity are

\[
\mu=\frac{e\,(0.10\ \mathrm{ps})}{0.3168\,m_0}
=555\ \mathrm{cm^2/Vs},\qquad
\sigma=ne\mu=8.9\ \mathrm{S/cm}.
\tag{32}
\]

Using \(m_d\) at the same scattering time would give \(504\ \mathrm{cm^2/Vs}\), which is 9.2% below the value with \(m_c\).

**Degeneracy.** For a dilute gas, \(f_0\simeq e^{(\zeta-E)/k_BT}\). Integrating it with the density of states of all valleys gives \(n=N_ce^{\zeta/k_BT}\), where

\[
N_c=2N\left(\frac{m_dk_BT}{2\pi\hbar^2}\right)^{3/2}
=1.55\times10^{19}\ \mathrm{cm^{-3}} .
\tag{33}
\]

Thus \(n/N_c=0.0064\), and the chemical potential lies 130 meV below the band edge. A constant \(\tau\) gives no statistical correction to the mobility. If instead \(\tau\propto E^{-1/2}\), set \(x=E/k_BT\) and \(z=e^{\zeta/k_BT}\), and expand \(f_0=ze^{-x}-z^2e^{-2x}+\cdots\). After integration by parts, the numerator of Eq. (15) is proportional to \(\int f_0\,dx=z(1-z/2)\), and the denominator to \(\int\sqrt x\,f_0\,dx\propto z(1-z/2^{3/2})\). The relative change from the dilute limit is

\[
-\left(\frac12-\frac1{2^{3/2}}\right)z\simeq-0.15\,z ,
\tag{34}
\]

or about \(-0.09\%\) here.

**Nonparabolicity.** Away from the minimum, a simple correction is \(E(1+\alpha E)=\gamma\), where \(\gamma\) is the parabolic energy on the right of Eq. (1). Differentiation gives \(d\gamma=(1+2\alpha E)\,dE\). The density of states becomes \(C\sqrt\gamma\,(1+2\alpha E)\), and each velocity is divided by \(1+2\alpha E\). For constant \(\tau\), the mobility is multiplied by

\[
r=\frac{\dfrac23\displaystyle\int_0^\infty
\frac{\gamma^{3/2}}{1+2\alpha E}
\left(-\frac{\partial f_0}{\partial E}\right)dE}
{\displaystyle\int_0^\infty\sqrt\gamma\,(1+2\alpha E)f_0\,dE}.
\tag{35}
\]

In the dilute limit, let \(a=\alpha k_BT\). To first order in \(a\), the numerator integrand is \(x^{3/2}(1-ax/2)e^{-x}\) and the denominator integrand is \(\sqrt x\,(1+5ax/2)e^{-x}\), apart from common factors. Since \(\int x^{3/2}e^{-x}dx\) is \(3/2\) times \(\int x^{1/2}e^{-x}dx\), and \(\int x^{5/2}e^{-x}dx\) is \(5/2\) times \(\int x^{3/2}e^{-x}dx\),

\[
r=\frac{1-5a/4}{1+15a/4}+O(a^2)=1-5a+O(a^2).
\tag{36}
\]

With a chosen \(\alpha=0.30\ \mathrm{eV^{-1}}\), evaluation of Eq. (35) raises the apparent mass \(m_c/r\) to \(0.329\,m_0\) at 300 K and \(0.337\,m_0\) at 500 K. Both stay below the band-edge \(m_d\), but the proof does not guarantee this for a nonparabolic band.

**Direction-dependent scattering.** Suppose that the scattering time is \(\tau_l\) along the long axis and \(\tau_t\) across it, both independent of energy. Each axis then contributes its own \(\tau_i/m_i\). The apparent mass referred to \(\tau_t\) is

\[
m_{\mathrm{app}}=\frac{e\tau_t}{\mu}
=\frac{3}{(\tau_l/\tau_t)/m_l+2/m_t}.
\tag{37}
\]

For \(\tau_l/\tau_t=0.70\) it is \(0.332\,m_0\). It reaches \(m_d\) when the ratio falls to about 0.41, and exceeds \(m_d\) below that. A mass inferred from mobility with \(\tau_t\) as the scattering time can therefore violate the bound, even though the total response is isotropic. Another choice of reference time gives another apparent mass. Referred to \(\tau_l\), it exceeds \(m_d\) when \(\tau_l/\tau_t\) rises above about 1.12. Referred to the geometric mean \((\tau_l\tau_t^2)^{1/3}\), it never exceeds \(m_d\): this is Eq. (25) applied to the quantities \(m_i/\tau_i\), with equality at \(\tau_l/\tau_t=m_l/m_t\).

**Strain.** Let strain lower the valley with its long axis along \(z\) by \(\Delta\), leaving the masses unchanged. In a dilute gas its share of the electrons is

\[
w=\frac{1}{1+2e^{-\Delta/k_BT}} .
\tag{38}
\]

Each other valley holds \((1-w)/2\). Adding the inverse masses with these weights gives

\[
\frac1{m_z}=\frac w{m_l}+\frac{1-w}{m_t},\qquad
\frac1{m_x}=\frac{1-w}{2m_l}+\frac{1+w}{2m_t}.
\tag{39}
\]

For \(\Delta=10\) meV, \(w=0.424\), \(m_z=0.342\,m_0\) and \(m_x=0.306\,m_0\). At \(\Delta=12.6\) meV, \(m_z\) reaches \(m_d\); a larger splitting of this sign takes it above. The opposite sign raises \(m_x\) instead, which reaches \(0.350\,m_0\), just above \(m_d\), at \(\Delta=-40\) meV. The mean of the three directional inverse masses remains \(1/m_c\), because every valley has the same trace.

**Heating and the range of the field.** In a steady state, the power received by an electron equals the rate at which it loses excess energy. Take a single energy relaxation time \(\tau_E\) and a mean thermal energy \(3k_BT_e/2\), where \(T_e\) is the electron temperature. If all the excess energy is counted as heat,

\[
e\mu F^2=\frac{3k_B(T_e-T)}{2\tau_E},\qquad
T_e-T=\frac{2e\mu F^2\tau_E}{3k_B}.
\tag{40}
\]

At 0.001 MV/cm the drift velocity is \(5.6\times10^5\) cm/s. A chosen \(\tau_E=0.20\) ps gives a heating of 0.9 K, small beside 300 K. For the average over the valleys this is an upper estimate, because part of the excess energy belongs to the drift itself: for constant \(\tau\) the mean drift energy is \(e\mu F^2\tau/2\), here a quarter of the excess \(e\mu F^2\tau_E\). A \(\tau_E\) longer than \(\tau\) goes beyond Eq. (8) and supposes that part of the scattering randomizes the velocity without removing energy; in Eq. (8) itself with constant \(\tau\), \(\tau_E=\tau\) and the drift energy is half the excess. The field is one thousandth of a rough breakdown field of 1 MV/cm. At fixed \(\mu\) and \(\tau_E\), the same estimate gives about 86 K for a tenfold field. With a constant scattering time and parabolic valleys, the mobility would still not change as long as the valleys stayed equally populated. A field along a cubic axis, however, heats the valleys unequally, because their masses along the field differ, and scattering between valleys can then change their shares of the electrons. In real material the scattering time depends on energy, and heating of this size would then require a correction to the weak-field result.

**The model and real material.** The masses used for 3C-SiC are rough typical values; the scattering time was chosen and does not predict the mobility of a particular layer. Impurities, phonons and crystal defects determine that time in a real sample. Strain that shifts the three valleys by different energies breaks the assumption of equal valley populations; strain that treats the three cubic axes alike does not, although a shear along \([111]\) lowers the cubic symmetry and can still deform the mass tensors and make the response anisotropic. The 10 meV splitting above moves the mass from \(0.317\,m_0\) to \(0.342\,m_0\) along \(z\) and \(0.306\,m_0\) along \(x\), changing the mobility by about \(-7\%\) and \(+4\%\) at fixed scattering time. For bulk-like conduction in 4H-SiC, with equally populated valleys and a scalar scattering time, the directional masses of Eq. (29) take the place of the isotropic \(m_c\). They do not carry over to every device: in a narrow transistor channel on a crystal face parallel to the hexagonal axis, confinement can shift the valleys by different energies, and both their populations and the masses for motion in the channel must then be found anew. The numerical output lists the values behind these comparisons.

## Computed results

```
3C-SiC longitudinal mass (rough input): 0.68 m0
3C-SiC transverse mass (rough input): 0.25 m0
Number of valleys: 3
Temperature: 300 K; kT = 25.85 meV
Electron density: 1.0e+17 cm^-3
Scattering time (chosen): 0.10 ps
Inverse longitudinal mass: 1.4706 1/m0
Inverse transverse mass: 4.0000 1/m0
Mean inverse mass: 3.1569 1/m0
Product of principal masses: 0.0425 m0^3
Conductivity mass m_c: 0.3168 m0
Conductivity mass from k-space sum: 0.3168 m0
Single-valley DOS mass m_d: 0.3490 m0
DOS mass from k-space density: 0.3490 m0
All-valley DOS mass: 0.7259 m0
Mass anisotropy K: 2.72; m_c/m_d: 0.9077
Mobility with m_c: 555.2 cm2/Vs
Mobility if m_d is used: 504.0 cm2/Vs
Error from using m_d: -9.2 %
Conductivity: 8.90 S/cm
Triaxial test masses: [0.25 0.4  0.68] m0
Triaxial test m_c: 0.3764 m0
Triaxial test m_d: 0.4082 m0
Random tensors tested: 20000
Largest random m_c/m_d: 0.991482
4H-SiC principal masses (rough input): [0.58 0.31 0.33] m0
4H-SiC in-plane mass: 0.4040 m0
4H-SiC mass along c: 0.3300 m0
4H-SiC single-valley DOS mass: 0.3900 m0
4H-SiC trace-averaged mass: 0.3759 m0
Effective density of states: 1.552e+19 cm^-3
Fermi level from band edge: -130.4 meV
Degeneracy mobility shift: -0.094 %
Nonparabolicity (chosen): 0.30 1/eV
Nonparabolic mass at 300 K: 0.3290 m0
Nonparabolic mass at 500 K: 0.3371 m0
Time ratio long/short axis (chosen): 0.70
Apparent mass with that ratio: 0.3322 m0
Time ratio where apparent mass = m_d: 0.406
Strain splitting (chosen): 10.0 meV
Share in lowered z valley: 0.4240
Strained mass along z: 0.3416 m0
Strained mass along x: 0.3057 m0
Splitting where z mass = m_d: 12.58 meV
Field (chosen): 0.001 MV/cm
Breakdown field (rough input): 1.0 MV/cm
Field / breakdown field: 0.0010
Drift velocity: 5.552e+05 cm/s
Energy relaxation time (chosen): 0.20 ps
Electron heating: 0.86 K
```
